# Natural frequencies of two precessing films coupled by spin pumping: test program

```python
"""
Two equal films, magnetized along their normal, exchange spin currents through
a spacer. Result under test, to leading order in damping:
    omega = mean + i*(alpha0*mean + Gamma) +- sqrt(delta^2 - Gamma^2)
mean   : average resonance frequency      delta : half the resonance detuning
alpha0 : intrinsic damping                alpha_p : net pumping coefficient
Gamma  = alpha_p*mean, the pumping relaxation rate
Amplitudes vary as exp(i*omega*t), so Im(omega) > 0 is a decay rate.
All frequencies and rates are divided by 2*pi and given in MHz.
The small splitting left by the full equations, the effect of static exchange,
and the effect of spin loss and storage in the spacer are tested or sized too.
"""
import numpy as np
from scipy import constants as sc

# Illustrative parameters: permalloy / copper / permalloy, room temperature
Ms = 800e3              # A/m
thickness = 3e-9        # m
spacer = 10e-9          # m
g_mix = 15e18           # 1/m^2, assumed mixing conductance, Sharvin-corrected (not bare)
sigma = 3e7             # S/m, copper film
flip_length = 300e-9    # m, spin diffusion length of copper
fermi_energy = 7.0 * sc.e
alpha0 = 0.007
mean = 10000.0          # MHz
J_static = 1e-6         # J/m^2, assumed static exchange

gamma = sc.e / sc.m_e   # rad/(s T), e/m, the value for a g-factor of exactly 2
gamma_MHz = gamma / (2 * np.pi) / 1e6
demag = gamma_MHz * sc.mu_0 * Ms
torque_factor = gamma * sc.hbar / (4 * np.pi * Ms * thickness)
g_spacer = sc.h / (2 * sc.e**2) * sigma / spacer
g_net = 1 / (2 / g_mix + 1 / g_spacer)
alpha_p = torque_factor * g_net
Gamma = alpha_p * mean
exchange = gamma_MHz * J_static / (Ms * thickness)


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def velocities(x, delta, a0, ap, fJ):
    """Solve the nonlinear vector equations of motion for dm/dt."""
    m = [np.array([x[k], x[k + 1], np.sqrt(1 - x[k]**2 - x[k + 1]**2)])
         for k in (0, 2)]
    C = [cross_matrix(v) for v in m]
    A = np.zeros((6, 6))
    rhs = np.zeros(6)
    for i in (0, 1):
        j = 1 - i
        si, sj = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        transverse = np.eye(3) - np.outer(m[i], m[i])
        A[si, si] = np.eye(3) - (a0 + ap) * C[i]
        A[si, sj] = ap * transverse @ C[j]
        applied = mean + demag + (delta if i == 0 else -delta)
        field = np.array([0, 0, applied - demag * m[i][2]]) + fJ * m[j]
        rhs[si] = -C[i] @ field
    v = np.linalg.solve(A, rhs)
    return v[[0, 1, 3, 4]]


def vector_modes(delta, a0, ap, fJ=0.0):
    """Modes from the numerical Jacobian, least damped first."""
    step = 1e-5
    jac = np.zeros((4, 4))
    for k in range(4):
        x = np.zeros(4)
        x[k] = step
        jac[:, k] = (velocities(x, delta, a0, ap, fJ)
                     - velocities(-x, delta, a0, ap, fJ)) / (2 * step)
    lam, vec = np.linalg.eig(jac)
    keep = np.where(lam.imag > 0)[0]
    keep = keep[np.argsort(-lam[keep].real)]
    return -1j * lam[keep], vec[:, keep]


def exact_roots(delta, a0, ap):
    a = 1 - 1j * a0 - 1j * ap
    q = a**2 + ap**2
    root = np.sqrt(q * delta**2 - (ap * mean)**2 + 0j)
    w = np.array([a * mean + root, a * mean - root]) / q
    return w[np.argsort(w.imag)]


def conductance_modes(delta, G):
    """Modes for any matrix G of spacer conductances."""
    A = (1 - 1j * alpha0) * np.eye(2) - 1j * torque_factor * G
    w = np.linalg.eigvals(np.linalg.solve(A, np.diag([mean + delta,
                                                      mean - delta])))
    return w[np.argsort(w.imag)]


def spacer_matrix(q2, cells=300):
    """Discretized diffusion mu'' = q2*mu, driven at either interface."""
    link = g_spacer * cells
    contact = 1 / (1 / g_mix + 1 / (2 * link))
    M = np.zeros((cells, cells), complex)
    for k in range(cells - 1):
        M[k, k] += link
        M[k + 1, k + 1] += link
        M[k, k + 1] -= link
        M[k + 1, k] -= link
    M += np.eye(cells) * g_spacer * spacer**2 * q2 / cells
    M[0, 0] += contact
    M[-1, -1] += contact
    drive = np.zeros((cells, 2), complex)
    drive[0, 0] = drive[-1, 1] = contact
    mu = np.linalg.solve(M, drive)
    return contact * (np.eye(2) - mu[[0, -1], :])


# Series conductance and equal, opposite currents in a lossless spacer
G0 = spacer_matrix(0.0)
assert np.allclose(G0 / g_net, [[1, -1], [-1, 1]], atol=1e-7)

# Weak spin flip: loss per film for in-phase motion
G_flip = spacer_matrix(1 / flip_length**2)
loss_each = g_spacer * (spacer / flip_length)**2 / 2
assert abs((G_flip[0, 0] + G_flip[0, 1]).real / loss_each - 1) < 0.01

# Exact roots and circular polarization against the vector equations
for d in (0.0, 20.0, Gamma, 60.0):
    w, vec = vector_modes(d, alpha0, alpha_p)
    assert np.max(abs(w - exact_roots(d, alpha0, alpha_p))) < 0.01
    assert np.max(abs(vec[1] + 1j * vec[0])) < 1e-4
    assert np.max(abs(vec[3] + 1j * vec[2])) < 1e-4

# Leading-order law, eigenvectors and static exchange at hundredfold weaker
# damping, where the neglected terms are of relative order 1e-3 or less
s = 0.01
a0s, aps, Gs, Js = s * alpha0, s * alpha_p, s * Gamma, s * exchange
for r in (0.0, 0.5, 0.9, 1.0, 1.1, 1.5):
    w, vec = vector_modes(r * Gs, a0s, aps)
    assert abs((w[0] - w[1])**2 / 4 / Gs**2 - (r**2 - 1)) < 2e-3
    assert abs(w.mean() - mean - 1j * (a0s * mean + Gs)) / Gs < 2e-3
    if r < 0.95:
        ratio = vec[2, 0] / vec[0, 0]
        assert abs(ratio - (np.sqrt(1 - r**2) - 1j * r)) < 3e-3
    w, vec = vector_modes(r * Gs, a0s, aps, Js)
    law = (r * Gs)**2 + (Js + 1j * Gs)**2
    assert abs((w[0] - w[1])**2 / 4 - law) / Gs**2 < 3e-3
    assert abs(w.mean() - mean - Js - 1j * (a0s * mean + Gs)) / Gs < 3e-3


def pencil_split(delta, a0, ap):
    A = np.array([[1 - 1j * (a0 + ap), 1j * ap],
                  [1j * ap, 1 - 1j * (a0 + ap)]])
    w = np.linalg.eigvals(np.linalg.solve(A, np.diag([mean + delta,
                                                      mean - delta])))
    return abs(w[0].real - w[1].real)


def residual(delta, a0, ap):
    G = ap * mean
    return 2 * (a0 + ap) * (2 * G**2 - delta**2) / np.sqrt(G**2 - delta**2)


for r in (0.0, 0.5, 0.8):
    assert abs(pencil_split(r * Gs, a0s, aps)
               / residual(r * Gs, a0s, aps) - 1) < 2e-3
assert abs(pencil_split(Gs, a0s, aps)
           / (2 * Gs * np.sqrt(a0s + aps)) - 1) < 2e-3

# Spin storage and precession in the spacer, free-electron copper
density = (2 * sc.m_e * fermi_energy)**1.5 / (3 * np.pi**2 * sc.hbar**3)
states = 1.5 * density / fermi_energy
diffusion = sigma / (sc.e**2 * states)
speed = np.sqrt(2 * fermi_energy / sc.m_e)
free_path = sigma * sc.m_e * speed / (density * sc.e**2)
applied_T = (mean + demag) / gamma_MHz
slip = 2 * np.pi * 1e6 * (mean - gamma_MHz * applied_T)
G_real = spacer_matrix(1 / flip_length**2 + 1j * slip / diffusion)
w_ideal = conductance_modes(20.0, G0)
w_flip = conductance_modes(20.0, G_flip)
w_real = conductance_modes(20.0, G_real)

print("INPUTS (illustrative values)")
print(f"magnetization {Ms/1e3:.0f} kA/m; film {thickness*1e9:.1f} nm")
print(f"spacer {spacer*1e9:.1f} nm; conductivity {sigma:.1e} S/m")
print(f"interface mixing conductance {g_mix/1e18:.1f} nm^-2")
print(f"intrinsic damping {alpha0:.4f}; mean frequency {mean/1e3:.1f} GHz")
print(f"gamma/2pi {gamma_MHz/1e3:.3f} GHz/T; applied field {applied_T:.3f} T")
print("COUPLING")
print(f"spacer conductance gN {g_spacer/1e18:.2f} nm^-2")
print(f"net conductance gc {g_net/1e18:.3f} nm^-2")
print(f"torque factor gamma*hbar/(4pi Ms d) {torque_factor*1e18:.4e} nm^2")
print(f"net pumping coefficient alpha' {alpha_p:.5f}")
print(f"perfect-sink coefficient {torque_factor*g_mix:.5f}")
print(f"pumping rate Gamma/2pi {Gamma:.2f} MHz")
print(f"perfect-sink rate/2pi {torque_factor*g_mix*mean:.2f} MHz")
print(f"intrinsic decay rate/2pi {alpha0*mean:.2f} MHz")
print(f"critical full detuning {2*Gamma:.2f} MHz")
print(f"critical field mismatch {2*Gamma/gamma_MHz*1e3:.3f} mT")
print("MODES: frequency offset from mean, decay rate (both /2pi, MHz)")
for d in (0.0, 20.0, Gamma, 60.0):
    root = np.sqrt(d**2 - Gamma**2 + 0j)
    lead = 1j * (alpha0 * mean + Gamma) + np.array([-root, root])
    full = exact_roots(d, alpha0, alpha_p) - mean
    print(f"half detuning {d:.2f} MHz")
    print("  leading: " + "; ".join(f"{z.real:+.2f}, {z.imag:.2f}"
                                    for z in lead))
    print("  full:    " + "; ".join(f"{z.real:+.2f}, {z.imag:.2f}"
                                    for z in full))
    print(f"  full real splitting {abs(full[0].real-full[1].real):.2f} MHz")
print(f"residual formula at 20 MHz: {residual(20.0, alpha0, alpha_p):.2f} MHz")
print(f"threshold formula: {2*Gamma*np.sqrt(alpha0+alpha_p):.2f} MHz")
w, vec = vector_modes(20.0, alpha0, alpha_p)
ratio = vec[2, 0] / vec[0, 0]
print(f"less damped mode at 20 MHz: |u2/u1| {abs(ratio):.3f}, "
      f"phase {np.degrees(np.angle(ratio)):.1f} deg")
print(f"leading-order phase {-np.degrees(np.arcsin(20/Gamma)):.1f} deg")
print("NEGLECTED EFFECTS")
print(f"assumed static exchange J {J_static*1e6:.2f} uJ/m^2")
print(f"exchange rate/2pi {exchange:.2f} MHz")
for d in (0.0, 20.0):
    w, vec = vector_modes(d, alpha0, alpha_p, exchange)
    print(f"splitting with J, half detuning {d:.0f} MHz: "
          f"{abs(w[0].real-w[1].real):.2f} MHz")
print(f"J giving exchange rate = Gamma/10: "
      f"{J_static*0.1*Gamma/exchange*1e6:.3f} uJ/m^2")
print(f"copper spin diffusion length {flip_length*1e9:.0f} nm")
print(f"spin flip: largest mode shift at 20 MHz "
      f"{np.max(abs(w_flip-w_ideal)):.3f} MHz")
print(f"flip + storage + precession: largest shift, same detuning, "
      f"{np.max(abs(w_real-w_ideal)):.3f} MHz")
print(f"copper Fermi energy {fermi_energy/sc.e:.1f} eV; "
      f"mean free path {free_path*1e9:.1f} nm")
print("verified")
```

Output:

```
INPUTS (illustrative values)
magnetization 800 kA/m; film 3.0 nm
spacer 10.0 nm; conductivity 3.0e+07 S/m
interface mixing conductance 15.0 nm^-2
intrinsic damping 0.0070; mean frequency 10.0 GHz
gamma/2pi 27.992 GHz/T; applied field 1.363 T
COUPLING
spacer conductance gN 38.72 nm^-2
net conductance gc 6.283 nm^-2
torque factor gamma*hbar/(4pi Ms d) 6.1500e-04 nm^2
net pumping coefficient alpha' 0.00386
perfect-sink coefficient 0.00923
pumping rate Gamma/2pi 38.64 MHz
perfect-sink rate/2pi 92.25 MHz
intrinsic decay rate/2pi 70.00 MHz
critical full detuning 77.28 MHz
critical field mismatch 2.761 mT
MODES: frequency offset from mean, decay rate (both /2pi, MHz)
half detuning 0.00 MHz
  leading: +0.00, 70.00; +0.00, 147.28
  full:    -0.49, 70.00; -2.17, 147.25
  full real splitting 1.68 MHz
half detuning 20.00 MHz
  leading: +0.00, 75.58; +0.00, 141.70
  full:    -0.48, 75.58; -2.18, 141.67
  full real splitting 1.70 MHz
half detuning 38.64 MHz
  leading: +0.00, 108.64; +0.00, 108.64
  full:    +2.77, 104.67; -5.43, 112.57
  full real splitting 8.21 MHz
half detuning 60.00 MHz
  leading: -45.90, 108.64; +45.90, 108.64
  full:    -47.24, 108.48; +44.58, 108.77
  full real splitting 91.81 MHz
residual formula at 20 MHz: 1.70 MHz
threshold formula: 8.06 MHz
less damped mode at 20 MHz: |u2/u1| 0.995, phase -31.2 deg
leading-order phase -31.2 deg
NEGLECTED EFFECTS
assumed static exchange J 1.00 uJ/m^2
exchange rate/2pi 11.66 MHz
splitting with J, half detuning 0 MHz: 21.64 MHz
splitting with J, half detuning 20 MHz: 25.07 MHz
J giving exchange rate = Gamma/10: 0.331 uJ/m^2
copper spin diffusion length 300 nm
spin flip: largest mode shift at 20 MHz 0.143 MHz
flip + storage + precession: largest shift, same detuning, 0.262 MHz
copper Fermi energy 7.0 eV; mean free path 19.9 nm
verified
```
